# Avalanche triggering probability for equal, uniform ionisation coefficients

## 1. Definitions and conventions

The multiplication layer occupies $0<x<W$. Electrons drift towards $+x$ and leave at $x=W$; holes drift towards $-x$ and leave at $x=0$. Each carrier has probability $\alpha\,dx$ of an ionising collision in a path element $dx$. The coefficient $\alpha$ is the same for electrons and holes and does not depend on position. The control parameter is the dimensionless product

$$a=\alpha W .$$

An avalanche is called self-sustaining if its chain of ionisations never ends. Three probabilities describe it:

- $P_e(x)$: one electron starting at $x$ triggers a self-sustaining avalanche;
- $P_h(x)$: one hole starting at $x$ does so;
- $P(x)$: an electron-hole pair created at $x$ does so.

Carriers act independently. A pair fails only if both members fail, so

$$P=1-(1-P_e)(1-P_h)=P_e+P_h-P_eP_h .$$

The model also assumes that ionisation has no memory (no dead space), that carriers do not recombine in the layer, and that the field stays fixed while the fate of the avalanche is decided. Section 8 sizes the consequences of relaxing several of these assumptions.

The result is as follows. For $a\le1$ all three probabilities vanish. For $a>1$ the pair probability is independent of $x$ and is the positive root of

$$P=1-e^{-aP}. \tag{1}$$

At $a=1$ itself the probability is still zero; it grows continuously from zero as $a$ rises above one.

## 2. The coupled equations

Failure probabilities make the bookkeeping short. Let

$$u=1-P_e,\qquad v=1-P_h .$$

Follow an electron from $x$ to $x+dx$. With probability $1-\alpha\,dx$ it does not ionise, and its chance of failure is then $u(x+dx)$. With probability $\alpha\,dx$ it ionises, leaving two electrons and one hole, which all fail with probability $u^2v$. Hence

$$u(x)=(1-\alpha\,dx)\,u(x+dx)+\alpha\,dx\,u^2v .$$

Insert $u(x+dx)=u+u'dx$ and keep first order in $dx$:

$$0=u'-\alpha u+\alpha u^2v
\quad\Longrightarrow\quad u'=\alpha u(1-uv). \tag{2}$$

A hole moves from $x$ to $x-dx$, and an ionisation leaves two holes and one electron:

$$v(x)=(1-\alpha\,dx)\,v(x-dx)+\alpha\,dx\,v^2u .$$

Now $v(x-dx)=v-v'dx$, which reverses the sign of the derivative:

$$0=-v'-\alpha v+\alpha v^2u
\quad\Longrightarrow\quad v'=-\alpha v(1-uv). \tag{3}$$

Since $u'=-P_e'$, $v'=-P_h'$ and $1-uv=P$, these are McIntyre's equations for equal coefficients:

$$P_e'=-\alpha(1-P_e)P,\qquad P_h'=+\alpha(1-P_h)P .$$

A carrier starting at its own exit edge has no path left on which to ionise. The boundary conditions are therefore

$$P_e(W)=0,\quad P_h(0)=0,\qquad\text{or}\qquad u(W)=1,\quad v(0)=1 .$$

They sit at opposite ends, so this is a boundary-value problem.

## 3. Solution

Differentiate the product $uv$ and use (2) and (3):

$$(uv)'=u'v+uv'=\alpha uv(1-uv)-\alpha uv(1-uv)=0 .$$

Thus $uv$ is constant, and so is $P=1-uv$. Moving the birthplace towards $x=0$ lengthens the electron's path and shortens the hole's by the same amount; with equal coefficients the two changes compensate.

With $P$ constant, equation (2) reads $u'/u=\alpha P$. Integrating from $x$ to $W$ with $u(W)=1$ gives

$$-\ln u(x)=\alpha P(W-x).$$

Equation (3) reads $v'/v=-\alpha P$. Integrating from $0$ to $x$ with $v(0)=1$ gives $\ln v(x)=-\alpha Px$. Therefore

$$P_e(x)=1-e^{-\alpha P(W-x)},\qquad P_h(x)=1-e^{-\alpha Px}. \tag{4}$$

The constant $P$ is fixed by consistency. The product of the two exponentials must equal $1-P$:

$$1-P=e^{-\alpha P(W-x)}e^{-\alpha Px}=e^{-\alpha WP}=e^{-aP},$$

which is (1). Conversely, any root of (1) inserted in (4) satisfies the equations and both boundary conditions.

Two special positions are useful. An electron injected at $x=0$ and a hole injected at $x=W$ each cross the whole layer, so $P_e(0)=P_h(W)=P$. At the centre the two carriers are equivalent, and $P_e=P_h=1-\sqrt{1-P}$.

## 4. Threshold and closed form

Define

$$f(P)=1-e^{-aP}-P .$$

Then $f(0)=0$, $f'(0)=a-1$, $f(1)=-e^{-a}<0$, and $f''(P)=-a^2e^{-aP}<0$. The function is strictly concave.

For $a\le1$, a strictly concave function lies below its tangent at the origin, so $f(P)<(a-1)P\le0$ for every $P>0$. There is no positive root.

For $a>1$, $f$ is positive just above $P=0$ and negative at $P=1$, so a positive root exists. It is unique, because a second one would give a strictly concave function three zeros, counting $P=0$.

To solve for it, set $q=1-P$. Equation (1) becomes $q=e^{-a}e^{aq}$. Multiply by $-a\,e^{-aq}$:

$$(-aq)\,e^{-aq}=-a\,e^{-a}.$$

This has the form $ye^y=z$ with $y=-aq$, solved by a branch of the Lambert function. At the positive root $f$ passes downwards through zero, so $f'(P)=ae^{-aP}-1=aq-1<0$. Hence $y=-aq>-1$, which selects the principal branch $W_0$:

$$P=1+\frac{W_0(-ae^{-a})}{a}. \tag{5}$$

For $a\le1$ the principal branch gives $W_0(-ae^{-a})=-a$, and (5) returns $P=0$. The formula therefore covers both sides of the threshold.

## 5. Why the positive root is the physical one

The zero solution satisfies the differential equations for every $a$. The equations alone do not reject it above threshold; the definition of the probability does.

Consider a pair born at $x$. Its electron travels $W-x$ and its hole travels $x$. Their direct ionisations are independent Poisson numbers with means $\alpha(W-x)$ and $\alpha x$. The sum is Poisson with mean

$$\alpha(W-x)+\alpha x=a,$$

wherever the pair was born. Each ionisation creates a new pair with the same law. The avalanche is thus a branching process in which position has dropped out.

Let $P_n$ be the probability that a pair has at least one descendant in generation $n$, with $P_0=1$. Generation $n+1$ is not reached if every direct offspring fails to reach its own generation $n$:

$$1-P_{n+1}=\sum_{m=0}^{\infty}e^{-a}\frac{a^m}{m!}(1-P_n)^m=e^{-a}e^{a(1-P_n)}=e^{-aP_n}.$$

So $P_{n+1}=g(P_n)$ with $g(P)=1-e^{-aP}$, an increasing function. Since $P_1<P_0$, induction gives $P_{n+1}<P_n$, and the sequence has a limit, which by continuity is a root of (1). If $P_*$ is any root, then $P_*\le P_0$, and $P_*\le P_n$ implies $P_*=g(P_*)\le g(P_n)=P_{n+1}$. The limit therefore lies at or above every root: it is the largest one. Each pair has finitely many offspring, so a chain that never ends is one that reaches every generation, and this limit is the triggering probability.

At $a=1$ the map is $P_{n+1}=P_n-P_n^2/2+O(P_n^3)$. Taking reciprocals gives $1/P_{n+1}=1/P_n+1/2+O(P_n)$, hence $P_n\to2/n$ at leading order. Direct iteration gives $nP_n=1.999$ at $n=10\,000$. Critical avalanches can be long, but they end.

The same picture connects the threshold with linear gain. Generation $n$ contains $a^n$ pairs on average. For $a<1$ the mean total, including the first pair, is

$$1+a+a^2+\dots=\frac{1}{1-a},$$

which diverges as $a\to1$. Diverging mean gain and the onset of triggering thus occur at the same bias.

## 6. Limits

**Just above threshold.** Let $a=1+\varepsilon$. Expand the exponential in (1), cancel $P$ from both sides and divide by $P$:

$$0=\varepsilon-\frac{a^2P}{2}+\frac{a^3P^2}{6}-\dots$$

Insert $P=2\varepsilon+c\varepsilon^2$. The first-order terms cancel. At second order, $a^2=1+2\varepsilon+\dots$ contributes $-2$, and the last term contributes $4/6$:

$$-\frac c2-2+\frac23=0\quad\Longrightarrow\quad c=-\frac83,$$

$$P=2(a-1)-\frac83(a-1)^2+O\big((a-1)^3\big). \tag{6}$$

The onset is continuous, with a finite slope.

**Far above threshold.** Write (1) as $1-P=e^{-a}e^{a(1-P)}$. For large $a$, $a(1-P)\to0$, so $1-P\approx e^{-a}$. At leading order the remaining failures are pairs that leave without a single ionisation.

**Nonuniform but equal coefficients.** If both carriers have the same $\alpha(x)$, the derivative of $uv$ still vanishes. Repeating the integration gives $u=\exp[-P\int_x^W\alpha\,dx']$ and $v=\exp[-P\int_0^x\alpha\,dx']$. Equation (1) survives with

$$a=\int_0^W\alpha(x)\,dx .$$

**Unequal coefficients.** Let holes have $\beta=k\alpha$, both constant. Then $(uv)'=(\alpha-\beta)uv(1-uv)$, and the pair probability depends on position. The onset follows from the equations for small probabilities,

$$P_e'=-\alpha S,\qquad P_h'=\beta S,\qquad S=P_e+P_h .$$

Adding them gives $S'=(\beta-\alpha)S$, so $S=P_e(0)e^{(\beta-\alpha)x}$, because $P_h(0)=0$. The condition $P_e(W)=0$ requires

$$P_e(0)=\alpha\int_0^WS\,dx=P_e(0)\,\frac{e^{(k-1)\alpha W}-1}{k-1}.$$

A small nonzero solution thus needs $e^{(k-1)\alpha W}=k$, or

$$\alpha W=\frac{\ln k}{k-1}, \tag{7}$$

which tends to one as $k\to1$. The condition $\alpha W=1$ belongs to equal coefficients and should not be carried over to others.

## 7. Worked example

The numbers are rough values in the regime of the InP multiplication layer of an InGaAs/InP single-photon avalanche diode, a device usually cooled to about 225 K. They are not fitted to that temperature: the breakdown field they give is closer to a room-temperature value, and a cooled layer may break down at a field some 10 % lower. This matters little for $P$ at a given relative excess bias, but strongly for the tunnelling estimate of Section 8. The layer is $W=1.0$ µm thick, and the coefficient follows

$$\alpha(E)=A\,e^{-B/E},\qquad A=2.0\times10^6\ \text{cm}^{-1},\quad B=2.4\ \text{MV/cm}.$$

**Breakdown.** The condition $\alpha W=1$ means $\alpha=10^4\ \text{cm}^{-1}$. With $AW=200$,

$$E_b=\frac{B}{\ln(AW)}=\frac{2.4}{5.298}=0.453\ \text{MV/cm},\qquad V_b=E_bW=45.3\ \text{V}.$$

**Excess bias.** Let $\delta=(V-V_b)/V_b$, so that $E=E_b(1+\delta)$. Dividing $\alpha(E)W$ by its threshold value of one gives

$$a=\exp\!\left[\frac{B}{E_b}\left(1-\frac{1}{1+\delta}\right)\right].$$

At $\delta=0.05$ the bias is 47.6 V and $a=\exp(5.298\times0.0476)=1.287$. Equation (5) gives $P=0.410$; substitution confirms it, since $1-\exp(-1.287\times0.410)=0.410$.

| Excess bias | $\alpha W$ | $P$ |
|---|---|---|
| 1 % | 1.054 | 0.100 |
| 2 % | 1.109 | 0.191 |
| 5 % | 1.287 | 0.410 |
| 10 % | 1.619 | 0.652 |

Near breakdown $a-1\approx(B/E_b)\delta$, and (6) gives $P\approx2(B/E_b)\delta=10.6\,\delta$. This predicts 0.106 at 1 %, close to 0.100, but 0.53 at 5 %, which is 29 % above the solution of (1). The linear rule is for small excess bias.

**Profiles at 5 %.** At $x/W=0.3$, with $aP=0.528$,

$$P_e=1-e^{-0.528\times0.7}=0.309,\qquad P_h=1-e^{-0.528\times0.3}=0.146 .$$

They combine to $0.309+0.146-0.309\times0.146=0.410$, as they must.

**Independent checks.** Numerical solution of the boundary-value problem at $a=1.05$, 1.287, 2 and 4 agrees with (4) and (5) within $10^{-9}$ in probability. A simulation that follows individual carriers, with 20 000 trials per case, counts an avalanche as triggered once more than 150 carriers are alive. At $a=1.287$ and $x/W=0.3$ it gives $P_e=0.312$ and $P_h=0.145$. For pairs it gives 0.411 at $x/W=0.3$ and 0.403 at 0.8. The standard error of the pair values is 0.0035, so the last result lies about two standard errors below 0.410. At $a=0.7$ the simulated mean number of pairs is 3.30, against $1/(1-a)=3.33$.

## 8. Effects outside the model

Each effect is evaluated alone, starting from the bias that lies 5 % above breakdown in the equal-coefficient model, where $P=0.410$. The changes should not be added, because the response is nonlinear.

**Unequal coefficients.** In InP holes ionise more readily than electrons. Take $k=1.7$ as a rough value and hold the geometric mean $\sqrt{\alpha\beta}\,W$ at 1.287. Solving the unequal equations gives $P_h(W)=0.51$ for injected holes and $P_e(0)=0.34$ for injected electrons. The threshold (7) is $\alpha W=0.758$, or $\sqrt{\alpha\beta}\,W=0.988$. For this $k$ the geometric mean locates breakdown within about 1 %, while the triggering probability is 24 % above 0.410 for injected holes and 17 % below it for injected electrons.

**Dead space.** Assume that a carrier must gain 2.0 eV, about 1.5 times the gap, before it can ionise. At 0.476 MV/cm this takes $d=42$ nm. Let $F(x)$ be the failure probability of an electron that has already covered its dead space, and $\alpha_*$ its coefficient from then on. Then

$$F(x)=e^{-\alpha_*(W-x)}+\int_x^W\alpha_*e^{-\alpha_*(\xi-x)}u^2(\xi)v(\xi)\,d\xi,$$

with $u(x)=F(x+d)$, $u=1$ where $x+d\ge W$, and $v(x)=u(W-x)$. If $\alpha_*$ is held at the old $\alpha$, the injected-carrier probability drops to 0.24. If instead the mean ionisation path $1/\alpha$ is held fixed, so that $1/\alpha_*=1/\alpha-d$, it is 0.33. The result is sensitive to the assumed energy: with 3.0 eV the second value would be 0.27.

These values hold at unchanged voltage. Dead space also raises the breakdown voltage, by about 1.7 % in the second case with 2.0 eV, so the same bias is then only 3.3 % above breakdown. At 5 % above the shifted breakdown the probability is about 0.45, higher than 0.410. The sign of the effect therefore depends on whether voltage or relative excess bias is held fixed; the next paragraph concerns fixed voltage.

A reduction remains in the second case for a traceable reason. Let a carrier travel a length $L$ and make $N$ ionisations, with mean spacing $\mu=1/\alpha$. The first ionisation point beyond $L$ ends $N+1$ spacings. Whether a further spacing is needed depends only on the earlier ones, so each spacing that is used has mean $\mu$ when it begins, and the mean total length is $\mu$ times the mean number of spacings. Hence $\mu(\langle N\rangle+1)=L+r$, where $r$ is the mean overshoot. Without dead space $r=\mu$ and $\langle N\rangle=L/\mu$. With it, a carrier at $L$ has at most $d$ of dead path left, followed by a mean active path $\mu-d$, so $r\le\mu$ and $\langle N\rangle\le L/\mu$. Fewer ionisations fit into the layer. The value 0.33 also includes the altered spread of $N$.

**Temperature.** Assume that breakdown rises by roughly 0.1 % per kelvin. Warming by 10 K at fixed voltage cuts the excess bias from 5 % to about 4 %, and $P$ falls to 0.34.

**Background doping.** A density $N_d=10^{15}\ \text{cm}^{-3}$ with relative permittivity 12.5 changes the field by $eN_dW/\epsilon=0.0145$ MV/cm across the layer. At fixed mean field the linear change of $\alpha$ integrates to zero, leaving second-order terms: $\int\alpha\,dx=1.288$ and $P=0.411$. This effect is negligible here.

**Space charge.** If the charge in a spot 1 µm in diameter is given the field of infinite sheets of the same density, about 1200 separated pairs would cancel the excess field of 0.023 MV/cm. A finite spot produces a weaker field, so this number is a low estimate for a spot of that diameter; in a narrower spot fewer pairs are enough. By contrast, $m$ newly created pairs all fail with probability $(1-P)^m$, which is below 0.001 for $m=14$. At 5 % excess bias the avalanche's fate is thus settled well before it disturbs the field, which supports the fixed-field assumption there. The margin shrinks towards breakdown, because $m$ grows roughly as $1/\delta$ while the screening number falls as $\delta$: the two are 66 and about 250 at 1 %, and 131 and about 120 at 0.5 %, where this estimate no longer supports a fixed field. Later the field does collapse, so "never ends" describes the model's triggering stage and not the full current pulse.

**Tunnelling.** Band-to-band tunnelling supplies dark pairs without changing $P$. Kane's two-band rate per unit volume, quoted here without derivation, is

$$G=\frac{(eE)^2\sqrt{m_r}}{18\pi\hbar^2\sqrt{E_g}}\exp\!\left(-\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2\hbar eE}\right).$$

With gap $E_g=1.35$ eV, reduced mass $m_r=0.04$ electron masses and a device diameter of 25 µm, the exponent is 37.5 and the rate about $9\times10^5$ pairs per second, or $9\times10^{-4}$ per 1 ns gate. Multiplication by $P$ gives about $4\times10^{-4}$ dark triggers per gate. The gap of 1.35 eV is the room-temperature value; near 225 K it is about 1.38 eV, which raises the exponent to about 38.6 and lowers the rate to about $3\times10^5$ per second. The exponent also varies as $1/E$. A 10 % change in the exponent changes the rate by a factor of 43, so this is a warning about sensitivity and not a dark-count prediction.

**Comparison with a real diode.** A micrometre-scale InP layer, a field near 0.5 MV/cm and cooled operation are typical of these detectors. The tunnelling estimate is high for a useful cooled device, whose dark count rate is often nearer $10^3$ to $10^4$ per second as a rough figure. Real diodes break the equal-coefficient assumption, and since holes are injected into the InP, 0.51 is the more relevant value within the $k=1.7$ model. For the layer modelled here, dead space lowers it at fixed voltage, but raises the probability when the bias is set at a fixed relative excess above the diode's own breakdown. The 45.3 V is the drop across the multiplication layer alone. The terminal voltage includes the other depleted layers, which also take a share of any excess bias. Photon detection efficiency further requires absorption and carrier collection, so $P$ is one factor in it.

## 9. Implementation

1. Compute $a=\int_0^W\alpha\,dx$ in consistent units. If $a\le1$, return zero for all probabilities.
2. For $a>1$, use (5), or bracket the root of $f$ between $P=(\ln a)/a$ and $P=1$. The lower end is the maximum of $f$, where $f>0$, so the bracket excludes the zero root.
3. Very close to threshold, for $\varepsilon=a-1$ below about $10^{-5}$ in double precision, prefer (6). There $-ae^{-a}\approx-e^{-1}(1-\varepsilon^2/2)$, and a relative rounding error $\eta$ in this argument becomes an error of order $\eta/\varepsilon$ in $W_0$.
4. Obtain the profiles from (4), replacing $\alpha(W-x)$ and $\alpha x$ by the corresponding integrals if $\alpha$ varies.
5. If $k$ differs appreciably from one, solve the unequal boundary-value problem and search for its nonzero solution. A solver started near zero may return the trivial one.

The numerical output below lists the example's values to more digits for comparison; the rough material inputs do not justify that precision as a device prediction.

## Calculated quantities

```
Layer width W: 1.0 um
Ionisation prefactor A: 2.0e+06 1/cm
Ionisation field scale B: 2.4 MV/cm
Breakdown field: 0.4530 MV/cm
Breakdown voltage: 45.30 V
alpha at breakdown: 1.000e+04 1/cm
Threshold alpha*W from equations, k=1: 1.00001
Initial slope dP/d(relative excess bias): 10.60
Excess 1 %: alpha*W=1.0539, P=0.1004
Excess 2 %: alpha*W=1.1095, P=0.1906
Excess 5 %: alpha*W=1.2870, P=0.4101
Excess 10 %: alpha*W=1.6188, P=0.6519
Following lines: 5 % excess bias
Bias: 47.56 V; field: 0.4756 MV/cm
alpha: 1.2870e+04 1/cm
x/W=0.0: Pe=0.4101, Ph=0.0000
x/W=0.3: Pe=0.3089, Ph=0.1464
x/W=0.5: Pe=0.2319, Ph=0.2319
x/W=1.0: Pe=0.0000, Ph=0.4101
Largest closed-form minus ODE error: 8.7e-10
Simulation trials per case: 20000
Simulated Pe, Ph at x/W=0.3: 0.3121, 0.1448
Simulated pair P at x/W=0.3, 0.8: 0.4109, 0.4033
Mean pairs at alpha*W=0.7: simulated 3.300, formula 3.333
n*P_n at alpha*W=1, n=10000: 1.9990
Unequal case, k=beta/alpha: 1.7
  threshold alpha*W: 0.7580
  threshold sqrt(alpha*beta)*W: 0.9884
  Pe(0), same geometric mean: 0.3422
  Ph(W), same geometric mean: 0.5093
Ionisation threshold energy: 2.0 eV
Dead space: 42.1 nm
  Pe(0), active coefficient fixed: 0.2371
  Pe(0), mean ionisation path fixed: 0.3286
Background doping: 1.0e+15 1/cm3
  field change across layer: 0.0145 MV/cm
  integral of alpha: 1.2877; P: 0.4108
Breakdown drift assumed: 0.1 %/K
  P after warming by 10 K: 0.3418
Gap: 1.35 eV; reduced mass: 0.04 m_e
Device diameter: 25 um
  tunnelling exponent: 37.5
  tunnelling pairs: 9.3e+05 1/s
  pairs per 1 ns gate: 9.3e-04
  rate factor for 10 % in exponent: 43
Pairs to cancel excess field in 1 um spot: 1229
Fresh pairs for extinction chance below 0.001: 14
```
